Dear colleague,

The saturation voltage formula for your switching npn rests on constant current gains, and these require a base in low-level injection. In saturation both junctions inject electrons into the base. I derive here what the first trace of that charge does to $V_{CE}$: at forced gain 10 it adds 3.02 mV in the model silicon transistor specified below.

**Where the assumption enters**

Count $I_C$ and $I_B$ as positive into the device and $I_E=I_C+I_B$ as positive out of it. Write $V_T=k_BT/q$, with $q$ the elementary charge, and $b=I_C/I_B<\beta_F$. Let $X=e^{V_{BE}/V_T}$ and $Y=e^{V_{BC}/V_T}$, both taken much larger than one. The Ebers–Moll equations then read

$$I_C=I_S(X-Y)-\frac{I_SY}{\beta_R},\qquad I_B=\frac{I_SX}{\beta_F}+\frac{I_SY}{\beta_R}.$$

Here $I_S=\alpha_FI_{ES}=\alpha_RI_{CS}$ by reciprocity, and $\beta=\alpha/(1-\alpha)$ for each direction. Setting $I_C=bI_B$ fixes $r=X/Y$, and $V_{CE}=V_{BE}-V_{BC}=V_T\ln r$. Hence the intrinsic voltage is

$$V_0=V_T\ln r,\qquad r=\frac{1+(1-\alpha_R)b}{\alpha_R(1-b/\beta_F)}=\frac{1+(1+b)/\beta_R}{1-b/\beta_F}.$$

Series resistances add $I_CR_C+I_ER_E$. At $I_C=0$ the emitter carries $I_B$, and the offset voltage is $V_{\rm off}=V_T\ln(1/\alpha_R)+I_BR_E$.

The assumption sits in the transport term $I_S(X-Y)$, where $I_S$ is held fixed. To see what $I_S$ contains, take a neutral p base of uniform doping $N_A$, fixed width $W$, area $A$ and constant electron diffusion coefficient $D$. Neglect recombination in it, and set the hole current along $x$ to zero when finding the field. That field is $(V_T/p)\,dp/dx$, and with the Einstein relation the electron current density becomes

$$J_n=qD\left(\frac{dn}{dx}+\frac{n}{p}\frac{dp}{dx}\right)=\frac{qD}{p}\frac{d(pn)}{dx}.$$

Multiply by $p$ and integrate from the emitter edge to the collector edge, where $pn$ equals $n_i^2X$ and $n_i^2Y$. The current carried from collector to emitter is

$$I_T=\frac{qADn_i^2(X-Y)}{\int_0^W p\,dx}=\frac{I_S(X-Y)}{g},\qquad I_S=\frac{qADn_i^2}{N_AW},\qquad g=\frac{1}{N_AW}\int_0^W p\,dx.$$

The textbook result sets $g=1$. Neutrality, however, demands $p=N_A+n$, so the injected electrons bring in an equal number of holes and $g$ exceeds one.

**The first correction**

Keep the two base-current terms as they stand, which assumes that they come from low-level hole injection into emitter and collector. Dividing only the transport term by $g$ and solving again gives

$$V_{CE}=V_T\ln\frac{1+(1+b)g/\beta_R}{1-bg/\beta_F}.$$

The stored charge therefore acts as if both gains had been divided by $g$.

To first order in $n/N_A$ the electron profile is linear, with edge values $n_i^2X/N_A$ and $n_i^2Y/N_A$. Its mean gives

$$g-1\simeq u=\frac{I_S(X+Y)}{I_K},\qquad I_K=\frac{2qADN_A}{W}.$$

Since $u$ is already of first order, $X$ and $Y$ may be taken from the uncorrected equations:

$$u=\frac{I_B}{I_K}\,\frac{1+r}{1/\beta_R+r/\beta_F}.$$

Expanding the logarithm about $g=1$ yields the correction

$$\boxed{\;\delta V=V_T\,u\left[\frac{1+b}{\beta_R+1+b}+\frac{b}{\beta_F-b}\right]\;}$$

The first term comes from the reduced reverse gain and the second from the reduced forward gain. Both are positive, so base charge raises the saturation voltage.

**Its size at forced gain 10**

Take $T=$ 300 K and $I_B=$ 1 mA, hence $I_C=$ 10.0 mA. The transistor is a model, with these assumed parameters:

| Quantity | Assumed value |
|---|---|
| $\beta_F$ | 100 |
| $\beta_R$ | 4 |
| $N_A$ | 2 × 10¹⁶ cm⁻³ |
| $W$ | 1000 nm |
| $A$ | 10⁻⁴ cm² |
| $D$ | 20 cm²/s |
| emitter doping | 5 × 10¹⁸ cm⁻³ |
| collector doping | 2 × 10¹⁷ cm⁻³ |

These give $I_K=$ 128 mA. The uncorrected equations give $I_SX=$ 14.3 mA and $I_SY=$ 3.43 mA, so $u=$ 0.138. The bracket in $\delta V$ is 0.733 + 0.111 = 0.844. The outcome is:

| Intrinsic voltage | Value |
|---|---|
| $V_0$, constant gains | 36.9 mV |
| $\delta V$, first order | 3.02 mV |
| $\delta V/V_0$ | 8.18 % |

Low-level injection outside the base can be checked in the same model. With the same $n_i$ in all three regions, the hole density at the collector edge, divided by the collector doping $N_C$, is $(2I_SY/I_K)(N_A/N_C)^2=$ 5.35 × 10⁻⁴. The corresponding emitter ratio is 3.57 × 10⁻⁶. Both are below one hundredth of $u$, so the base is where the low-level assumption gives way first.

The expansion in $u$ can also be tested. With $\nu=n/N_A$, the current density above is proportional to $[(1+2\nu)/(1+\nu)]\,d\nu/dx$. Integrating across the base, and comparing with $I_S(X-Y)$, gives without expansion

$$g=\frac{\nu_0(1+\nu_0)-\nu_W(1+\nu_W)}{2(\nu_0-\nu_W)-\ln\dfrac{1+\nu_0}{1+\nu_W}},$$

where $\nu_0(1+\nu_0)=2I_SX/I_K$ and $\nu_W(1+\nu_W)=2I_SY/I_K$. Solving this together with the two current equations gives $g=$ 1.13 and a voltage rise of 2.68 mV. The first-order value is thus somewhat too high at this current.

**What it does to an offset measurement**

At $b=0$ the uncorrected ratio is $r=1/\alpha_R$, and the correction becomes proportional to $I_B$:

$$\delta V_{\rm off}=I_BR_{\rm inj},\qquad R_{\rm inj}=\frac{V_T}{I_K}\,\frac{\beta_F(1+2\beta_R)}{(1+\beta_R)(1+\beta_F+\beta_R)}.$$

This has the same form as the drop across the emitter resistance. If you plot $V_{\rm off}$ against $I_B$, the first-order slope is $R_E+R_{\rm inj}$, while the intercept remains $V_T\ln(1/\alpha_R)=$ 5.77 mV. In the model $R_{\rm inj}=$ 0.346 Ω. Reading the whole slope as $R_E$ would overstate the emitter resistance by that amount.